# Two decay lengths of an acceptor hole bound by a zero-range centre: a numerical check

```python
"""
Result under test: a zero-range attractive centre in the spherical Luttinger
model binds a quartet psi = [f0(r) + f2(r) Q(rhat)] chi at energy -E, with
  f0 = C/r [mh exp(-kh r) + ml exp(-kl r)]
  f2 = C/r [mh exp(-xh)(1+3/xh+3/xh^2) - ml exp(-xl)(1+3/xl+3/xl^2)],
  xj = kj r,  kj = sqrt(2 mj E)/hbar,  Q(n) = (n.J)^2 - 5/4,  J = 3/2.
mh, ml: heavy and light hole masses (units of the free electron mass).
Hole energies are positive into the band. Lengths in nm, energies in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, expm
from scipy.optimize import brentq, curve_fit
from scipy.spatial.transform import Rotation
from scipy.special import gamma as gamma_function

HB2 = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # hbar^2/2m0, eV nm^2
COUL = const.e / (4 * np.pi * const.epsilon_0) * 1e9     # e^2/4 pi eps0, eV nm

# ---- chosen example: rough germanium parameters ----
g1, g2, g3 = 13.4, 4.2, 5.7
E = 0.100            # binding energy
DELTA = 0.30         # spin-orbit splitting, rough
GAP = 0.9            # direct gap, rough
EPS = 16.0           # static dielectric constant, rough
CORE = 0.20          # Gaussian core radius for the finite-range estimate
TEMP, NA = 77.0, 1e16   # K, cm^-3

gs = (2 * g2 + 3 * g3) / 5
mh, ml = 1 / (g1 - 2 * gs), 1 / (g1 + 2 * gs)
kh, kl = np.sqrt(mh * E / HB2), np.sqrt(ml * E / HB2)
C = 1 / np.sqrt(4 * np.pi * (mh**2 / kh + ml**2 / kl))


def envelopes(r, ch=mh, cl=ml):
    """s- and d-wave radial functions with heavy and light amplitudes ch, cl."""
    xh, xl = kh * r, kl * r
    s = C / r * (ch * np.exp(-xh) + cl * np.exp(-xl))
    d = C / r * (ch * np.exp(-xh) * (1 + 3 / xh + 3 / xh**2)
                 - cl * np.exp(-xl) * (1 + 3 / xl + 3 / xl**2))
    return s, d


# ---- spin matrices, bands and rotational symmetry ----
def spin_matrices(j):
    m = np.arange(j, -j - 1, -1)
    up = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.array([(up + up.T) / 2, (up - up.T) / 2j, np.diag(m)])


J = spin_matrices(1.5)


def Q(n):
    nj = np.einsum('i,iab->ab', n / np.linalg.norm(n), J)
    return nj @ nj - 1.25 * np.eye(4)


kvec = np.array([0.3, -0.7, 0.5])
k2 = kvec @ kvec
kj = np.einsum('i,iab->ab', kvec, J)
bands = np.linalg.eigvalsh((g1 + 2.5 * gs) * k2 * np.eye(4) - 2 * gs * kj @ kj)
assert np.allclose(bands, k2 * np.array([1 / mh, 1 / mh, 1 / ml, 1 / ml]))
assert np.allclose(Q(kvec) @ Q(kvec), np.eye(4))
rotvec = np.array([0.4, 1.1, -0.6])
U = expm(-1j * np.einsum('i,iab->ab', rotvec, J))
turned = Rotation.from_rotvec(rotvec).apply(kvec)
assert np.allclose(U @ Q(kvec) @ U.conj().T, Q(turned))

# ---- differential equation away from the centre, by finite differences ----
chi = np.array([0.5, 0.3 + 0.4j, -0.2, 0.6j])


def residual(ch, cl):
    def psi(p):
        s, d = envelopes(np.linalg.norm(p), ch, cl)
        return s * chi + d * Q(p) @ chi
    p0, h = np.array([0.7, -0.4, 1.1]), 2e-3
    step = h * np.eye(3)
    out = E * psi(p0)
    for i in range(3):
        for j in range(3):
            if i == j:
                dd = (psi(p0 + step[i]) - 2 * psi(p0) + psi(p0 - step[i])) / h**2
                out = out - HB2 * (g1 + 2.5 * gs) * dd
            else:
                dd = (psi(p0 + step[i] + step[j]) - psi(p0 + step[i] - step[j])
                      - psi(p0 - step[i] + step[j])
                      + psi(p0 - step[i] - step[j])) / (4 * h**2)
            out = out + 2 * gs * HB2 * J[i] @ J[j] @ dd
    return np.linalg.norm(out) / np.linalg.norm(E * psi(p0))


res_both, res_h, res_l = residual(mh, ml), residual(mh, 0), residual(0, ml)
assert max(res_both, res_h, res_l) < 2e-3   # finite-difference error, order h^2
# one exponential alone: d-wave grows as r^-3; the combination only as r^-1
small = 1e-3
power_single = np.log2(abs(envelopes(small, mh, 0)[1]
                           / envelopes(2 * small, mh, 0)[1]))
power_both = np.log2(abs(envelopes(small)[1] / envelopes(2 * small)[1]))
assert abs(power_single - 3) < 0.01 and abs(power_both - 1) < 0.01
assert abs(small * envelopes(small)[1] / (-C * (mh - ml) / 2) - 1) < 0.01

# ---- norm, d-wave weight and band weights ----
# The grid stays above about 1e-3 nm: at far smaller radii the 3/x^2 terms of
# the d-wave cancel to fewer digits than double precision holds.
t, wt = np.polynomial.legendre.leggauss(400)
rg, wr = 40 * (t + 1), 40 * wt


def moments(s, d):
    """norm, d-wave weight, rms radius"""
    n0 = 4 * np.pi * np.sum(wr * rg**2 * s**2)
    n2 = 4 * np.pi * np.sum(wr * rg**2 * d**2)
    r2 = 4 * np.pi * np.sum(wr * rg**4 * (s**2 + d**2))
    return n0 + n2, n2 / (n0 + n2), np.sqrt(r2 / (n0 + n2))


norm, d_weight, rms = moments(*envelopes(rg))
ratio = kl / kh
d_formula = (1 + ratio**3 - 4 * ratio**2 / (1 + ratio)) / (2 * (1 + ratio**3))
assert abs(norm - 1) < 1e-5, norm
assert abs(d_weight - d_formula) < 1e-5, (d_weight, d_formula)
band = [quad(lambda k: k**2 / (HB2 * k**2 / m + E)**2, 0, np.inf)[0]
        for m in (mh, ml)]
heavy_weight = mh**1.5 / (mh**1.5 + ml**1.5)
assert abs(band[0] / sum(band) - heavy_weight) < 1e-6

# ---- energy law: diagonalize a contact interaction with a momentum cutoff ----
a_len = (mh + ml) / (mh * kh + ml * kl)
cut = 400.0
tk, wk = np.polynomial.legendre.leggauss(300)
tk, wk = (tk + 1) / 2, wk / 2
kg = cut * tk**3
root_w = np.sqrt(kg**2 * 3 * cut * tk**2 * wk / (2 * np.pi**2))
inv_strength = (mh + ml) / (2 * HB2) * (cut / (2 * np.pi**2)
                                      - 1 / (4 * np.pi * a_len))
diag, off = np.diag(HB2 * g1 * kg**2), np.diag(-2 * HB2 * gs * kg**2)
contact = np.outer(root_w, root_w) / inv_strength
E_contact = -eigh(np.block([[diag - contact, off], [off, diag]]),
                  eigvals_only=True, subset_by_index=[0, 0])[0]
assert abs(E_contact / E - 1) < 0.01   # leading cutoff error is of order kh/cut


# ---- local Gaussian well, coupled s and d channels, Gaussian basis ----
def radial_integral(n, c):
    return gamma_function((n + 1) / 2) / (2 * c**((n + 1) / 2))


def local_well(radius, charge=0.0):
    """Depth giving binding energy E, and the normalized radial functions."""
    count = int(np.log(25 / (0.4 * radius)) / np.log(1.3)) + 1
    b = 1 / (0.4 * radius * 1.3**np.arange(count))**2
    pair = b[:, None] + b[None, :]
    kpair = 1 / (4 * b[:, None]) + 1 / (4 * b[None, :])
    ft0 = (np.pi / b)**1.5
    ft2 = -ft0 / (4 * b**2)
    zero = np.zeros_like(pair)

    def channels(n, c):
        return 4 * np.pi * np.block([[radial_integral(n, c), zero],
                                     [zero, radial_integral(n + 4, c)]])
    pref = HB2 / (2 * np.pi**2)
    t00 = g1 * pref * np.outer(ft0, ft0) * radial_integral(4, kpair)
    t22 = g1 * pref * np.outer(ft2, ft2) * radial_integral(8, kpair)
    t02 = -2 * gs * pref * np.outer(ft0, ft2) * radial_integral(6, kpair)
    M = np.block([[t00, t02], [t02.T, t22]]) + E * channels(2, pair)
    M = M - charge * COUL / EPS * channels(1, pair)
    W = channels(2, pair + 1 / radius**2)
    sc = 1 / np.sqrt(np.diag(M))
    val, vec = eigh(W * np.outer(sc, sc), M * np.outer(sc, sc))
    c = vec[:, -1] * sc
    c = c / np.sqrt(c @ channels(2, pair) @ c)

    def functions(r):
        gauss = np.exp(-np.multiply.outer(np.asarray(r, float)**2, b))
        return gauss @ c[:count], np.asarray(r)**2 * (gauss @ c[count:])
    sign = np.sign(functions(1.0)[0])
    return 1 / val[-1], lambda r: tuple(sign * f for f in functions(r))


rt = np.linspace(1, 6, 26)
s_ref, d_ref = envelopes(rt)
radii, errors, wells = (0.20, 0.10, 0.05), [], []
for radius in radii:
    depth, fun = local_well(radius)
    s, d = fun(rt)
    errors.append(np.max(np.abs((d / s) / (d_ref / s_ref) - 1)))
    wells.append(fun)
assert errors[1] < 0.5 * errors[0] and errors[2] < 0.5 * errors[1], errors
assert errors[2] < 0.02, errors

# free two-exponential fit of the s-wave of the narrowest well
rf = np.linspace(0.3, 10, 200)
fit, _ = curve_fit(lambda r, c1, q1, c2, q2: c1 * np.exp(-q1 * r)
                   + c2 * np.exp(-q2 * r), rf, rf * wells[2](rf)[0],
                   p0=(0.2, 1.5, 0.05, 0.2), maxfev=20000)
c1, q1, c2, q2 = fit if fit[1] > fit[3] else fit[[2, 3, 0, 1]]
assert abs(q1 / kh - 1) < 0.05 and abs(q2 / kl - 1) < 0.05, fit
assert abs((c2 / c1) / (ml / mh) - 1) < 0.10, fit


# node on the z axis for chi = 3/2 along z, where Q = +1
def axis_node(fun):
    """Outermost change of sign of f0 + f2 between 0.3 and 6 nm."""
    grid = np.linspace(0.3, 6.0, 115)
    last = np.nonzero(sum(fun(grid)) > 0)[0][-1]
    return brentq(lambda r: float(sum(fun(r))), grid[last], grid[last + 1])


node = axis_node(envelopes)
assert abs(axis_node(wells[2]) / node - 1) < 0.02
cross = np.log(mh / ml) / (kh - kl)


def half_share(r):
    s, d = envelopes(r)
    return (s - d)**2 / ((s - d)**2 + (s + d)**2)


assert half_share(60.0) > 0.98
assert np.all(envelopes(np.linspace(0.01, 40, 4000))[1] < 0)

# ---- neglected effects ----
core_depth, core_fun = local_well(CORE)
tail_depth, tail_fun = local_well(CORE, charge=1.0)
core_m, tail_m = moments(*core_fun(rg)), moments(*tail_fun(rg))
nu_h, nu_l = [COUL / EPS * k / (2 * E) for k in (kh, kl)]


def six_band_kappa(delta):
    """Decay constants with the split-off band included (light, heavy, ...)."""
    L, S = spin_matrices(1), spin_matrices(0.5)
    LS = sum(np.kron(L[i], S[i]) for i in range(3))
    lz2 = np.kron(L[2] @ L[2], np.eye(2))
    kin = HB2 * ((g1 + 4 * gs) * np.eye(6) - 6 * gs * lz2)
    A = E * np.eye(6) + 2 * delta / 3 * (0.5 * np.eye(6) - LS)
    return np.sqrt(eigh(A, kin, eigvals_only=True))[::2]


assert abs(six_band_kappa(1e4)[0] / kl - 1) < 1e-3
kl6, kh6 = six_band_kappa(DELTA)[:2]
assert abs(kh6 / kh - 1) < 1e-8
warp = {name: [np.sqrt(HB2 * (g1 + sg * 2 * g) / E) for sg in (-1, 1)]
        for name, g in (('100', g2), ('111', g3))}
kT = const.k * TEMP / const.e
Nv = 2 * (mh**1.5 + ml**1.5) * (const.m_e * const.k * TEMP
                               / (2 * np.pi * const.hbar**2))**1.5 * 1e-6
p1 = Nv / 4 * np.exp(-E / kT)
free = (-p1 + np.sqrt(p1**2 + 4 * p1 * NA)) / 2

# ---- output ----
print(f"gamma1, gamma2, gamma3, spherical gamma: {g1}, {g2}, {g3}, {gs:.2f}")
print(f"binding energy E = {E:.3f} eV; hbar^2/2m0 = {HB2:.5f} eV nm^2")
print(f"heavy, light mass = {mh:.4f}, {ml:.4f} m0; ratio {mh/ml:.3f}")
print(f"kappa heavy, light = {kh:.4f}, {kl:.4f} 1/nm")
print(f"decay length heavy, light = {1/kh:.3f}, {1/kl:.3f} nm")
print(f"ratio of lengths = {kh/kl:.3f}")
print(f"contact length a = {a_len:.3f} nm")
print(f"normalization C (masses in m0) = {C:.4f} nm^-1/2")
print("r (nm) | C mh e^-xh, C ml e^-xl, r f0, r f2 (nm^-1/2) | +-1/2 share")
for r in (0.5, 1.0, 2.0, 5.0, 10.0, 20.0):
    s, d = envelopes(r)
    print(f"{r:5.1f} | {C*mh*np.exp(-kh*r):.3e} {C*ml*np.exp(-kl*r):.3e} "
          f"{r*s:.3e} {r*d:.3e} | {half_share(r):.4f}")
print(f"radius where the two s-wave terms are equal = {cross:.2f} nm")
print(f"axis node for chi=3/2: zero-range {node:.3f} nm, "
      f"0.05 nm well {axis_node(wells[2]):.3f} nm")
print(f"heavy-band, light-band weight = {heavy_weight:.4f}, {1-heavy_weight:.4f}")
print(f"norm by quadrature = {norm:.7f}")
print(f"d-wave weight: quadrature {d_weight:.5f}, formula {d_formula:.5f}")
print(f"rms radius = {rms:.3f} nm")
print(f"equation residual: both, heavy only, light only = "
      f"{res_both:.1e}, {res_h:.1e}, {res_l:.1e}")
print(f"d-wave inverse power near r=0: heavy only {power_single:.3f}, "
      f"both {power_both:.3f}")
print(f"cutoff contact model ({cut:.0f} 1/nm): E = {E_contact:.5f} eV")
for radius, err in zip(radii, errors):
    print(f"Gaussian well {radius:.2f} nm: max error of f2/f0, 1-6 nm = "
          f"{100*err:.2f} %")
print(f"free fit: lengths {1/q1:.3f}, {1/q2:.3f} nm; "
      f"amplitude ratio {c2/c1:.4f} (ml/mh = {ml/mh:.4f})")
print(f"NEGLECTED: core radius {CORE:.2f} nm, dielectric constant {EPS:.0f}")
print(f"core only: depth {core_depth:.2f} eV, rms {core_m[2]:.3f} nm, "
      f"d-wave {core_m[1]:.4f}, node {axis_node(core_fun):.3f} nm")
print(f"core + Coulomb: depth {tail_depth:.2f} eV, rms {tail_m[2]:.3f} nm, "
      f"d-wave {tail_m[1]:.4f}, node {axis_node(tail_fun):.3f} nm")
print(f"Coulomb extra power of r in tail: heavy {nu_h:.3f}, light {nu_l:.3f}")
print(f"split-off band (Delta {DELTA:.2f} eV): light length {1/kl6:.3f} nm, "
      f"change {100*(kl/kl6-1):.1f} %")
for name, (lh, ll) in warp.items():
    print(f"warped bands along [{name}]: length from on-axis heavy, light mass (not always a decay length) = "
          f"{lh:.3f}, {ll:.3f} nm")
print(f"E / direct gap ({GAP} eV) = {E/GAP:.3f}")
print(f"at {TEMP:.0f} K: kT = {1e3*kT:.2f} meV; band density {Nv:.2e} cm^-3")
print(f"acceptors {NA:.0e} cm^-3: ionized fraction {free/NA:.2e}, "
      f"spacing N^(-1/3) = {1e7*NA**(-1/3):.1f} nm")
print("PASS")
```

Printed output:

```
gamma1, gamma2, gamma3, spherical gamma: 13.4, 4.2, 5.7, 5.10
binding energy E = 0.100 eV; hbar^2/2m0 = 0.03810 eV nm^2
heavy, light mass = 0.3125, 0.0424 m0; ratio 7.375
kappa heavy, light = 0.9057, 0.3335 1/nm
decay length heavy, light = 1.104, 2.999 nm
ratio of lengths = 2.716
contact length a = 1.194 nm
normalization C (masses in m0) = 0.8384 nm^-1/2
r (nm) | C mh e^-xh, C ml e^-xl, r f0, r f2 (nm^-1/2) | +-1/2 share
  0.5 | 1.666e-01 3.007e-02 1.967e-01 -1.080e-01 | 0.9220
  1.0 | 1.059e-01 2.545e-02 1.314e-01 -9.674e-02 | 0.9775
  2.0 | 4.282e-02 1.823e-02 6.105e-02 -7.031e-02 | 0.9951
  5.0 | 2.829e-03 6.705e-03 9.534e-03 -2.088e-02 | 0.8778
 10.0 | 3.055e-05 1.265e-03 1.296e-03 -2.703e-03 | 0.8898
 20.0 | 3.563e-09 4.507e-05 4.507e-05 -6.838e-05 | 0.9595
radius where the two s-wave terms are equal = 3.49 nm
axis node for chi=3/2: zero-range 1.646 nm, 0.05 nm well 1.649 nm
heavy-band, light-band weight = 0.9524, 0.0476
norm by quadrature = 1.0000000
d-wave weight: quadrature 0.31122, formula 0.31122
rms radius = 1.346 nm
equation residual: both, heavy only, light only = 6.2e-05, 3.4e-04, 3.1e-04
d-wave inverse power near r=0: heavy only 3.000, both 1.000
cutoff contact model (400 1/nm): E = 0.10028 eV
Gaussian well 0.20 nm: max error of f2/f0, 1-6 nm = 4.52 %
Gaussian well 0.10 nm: max error of f2/f0, 1-6 nm = 1.18 %
Gaussian well 0.05 nm: max error of f2/f0, 1-6 nm = 0.30 %
free fit: lengths 1.104, 2.999 nm; amplitude ratio 0.1355 (ml/mh = 0.1356)
NEGLECTED: core radius 0.20 nm, dielectric constant 16
core only: depth 16.86 eV, rms 1.501 nm, d-wave 0.2998, node 1.689 nm
core + Coulomb: depth 14.06 eV, rms 1.801 nm, d-wave 0.2972, node 2.100 nm
Coulomb extra power of r in tail: heavy 0.408, light 0.150
split-off band (Delta 0.30 eV): light length 3.142 nm, change 4.8 %
warped bands along [100]: length from on-axis heavy, light mass (not always a decay length) = 1.380, 2.882 nm
warped bands along [111]: length from on-axis heavy, light mass (not always a decay length) = 0.873, 3.074 nm
E / direct gap (0.9 eV) = 0.111
at 77 K: kT = 6.64 meV; band density 5.98e+17 cm^-3
acceptors 1e+16 cm^-3: ionized fraction 2.06e-03, spacing N^(-1/3) = 46.4 nm
PASS
```
